# Statistical error of the truncated Green–Kubo integral

**Comment 1: what is estimated, and from how much data.** Let $J(t)$ be one in-plane component of the total heat current of a periodic sheet, classical, stationary and Gaussian, with known mean zero. With $C(t)=\langle J(0)J(t)\rangle$, temperature $T$ and volume $V$ (area times a chosen thickness),

$$\kappa=\frac{I}{k_BT^2V},\qquad I=\int_0^\infty C(t)\,dt>0 .$$

The estimator from one series is

$$\hat I=\frac1{t_{tot}}\int_0^{t_{tot}}ds\int_0^{t_c}dt\;J(s)J(s+t).$$

Here $t_{tot}$ is the span of time origins, so each record lasts $t_{tot}+t_c$. The result is averaged over $N$ independent series. All relative errors below are divided by the full $I$, not by the truncated integral. The prefactor of $\kappa$ is a known number, so $\kappa$ and $I$ have the same relative error.

**Comment 2: where the factor 2 comes from.** Isserlis' theorem reduces the fourth moment of a Gaussian current to pairs. For origins separated by $u=s'-s$,

$$\mathrm{Cov}\big[J(s)J(s+t),J(s')J(s'+t')\big]=C(u)C(u+t'-t)+C(u+t')C(u-t).$$

Define $D(w)=\int_{-\infty}^{\infty}C(u)C(u+w)\,du$ and assume that $C$ is bounded and $\int_0^\infty t|C|\,dt$ is finite. For long series, integration over $u$ gives

$$t_{tot}\,\mathrm{Var}\,\hat I\;\to\;2\int_0^{t_c}(t_c-w)D(w)\,dw+\int_0^{t_c}\!\!\int_0^{t_c}D(t+t')\,dt\,dt'.$$

Now let $t_c$ grow. Since $\int_{-\infty}^{\infty}D\,dw=\big(\int_{-\infty}^{\infty}C\,du\big)^2=4I^2$, the first term tends to $4I^2t_c-2\int_0^\infty wD\,dw$. The second tends to $\int_0^\infty wD\,dw$. Hence, for $N$ series,

$$\frac{\mathrm{Var}\,\hat I}{I^2}\simeq\frac{4t_c-m}{N\,t_{tot}},\qquad m=\frac1{I^2}\int_0^\infty wD(w)\,dw .$$

For $t_c\gg |m|$ the relative standard deviation is therefore

$$\epsilon_{gen}=2\sqrt{\frac{t_c}{N\,t_{tot}}} .$$

The variance grows with $t_c$ because the integral keeps collecting noise after $C$ has decayed.

**Comment 3: why a larger cell does not help.** Build the cell from $k$ statistically independent, equal regions. Then $C$ becomes $kC$, and so $I$ becomes $kI$. The variance is quadratic in $C$, so the standard deviation also grows by $k$, and the ratio is unchanged. The premise is that the normalized function $C(t)/C(0)$ does not change with cell size.

A second in-plane component does help under a separate premise. If $J_x$ and $J_y$ are jointly Gaussian, have the same $C$ and have zero cross-correlation at every lag, they are independent. Averaging over both then replaces $N$ by $2N$.

**Comment 4: the smallest model has one relaxation mode.** Take $C(t)=C_0e^{-|t|/\tau}$. Then $I=C_0\tau$. Measure time in $\tau$ and current in $\sqrt{C_0}$, so that $I=1$, and set

$$x=t_c/\tau,\qquad y=t_{tot}/\tau\ge x,\qquad q=e^{-x}.$$

The mean of the estimator is $\int_0^xe^{-t}dt=1-q$, so the relative bias is $-e^{-t_c/\tau}$.

For the variance, write $M(s)=\int_s^{s+x}J(s')\,ds'$, so that $\hat I$ is the time average of the product $J(s)M(s)$. With $J,M$ taken at $s$ and $J_u,M_u$ at $s+u$, direct integration of the exponential gives

| Covariance | $0\le u\le x$ | $u\ge x$ |
|---|---|---|
| $\langle JJ_u\rangle$ | $e^{-u}$ | $e^{-u}$ |
| $\langle JM_u\rangle$ | $(1-q)e^{-u}$ | $(1-q)e^{-u}$ |
| $\langle MJ_u\rangle$ | $2-e^{-u}-qe^{u}$ | $(q^{-1}-1)e^{-u}$ |
| $\langle MM_u\rangle$ | $2(x-u)+qe^{-u}+qe^{u}-2e^{-u}$ | $(q^{-1}+q-2)e^{-u}$ |

The covariance of the products is $g(u)=\langle JJ_u\rangle\langle MM_u\rangle+\langle JM_u\rangle\langle MJ_u\rangle$, or

$$g(u)=\begin{cases}2(x-u+1-q)e^{-u}-(3-2q)e^{-2u}+q^2,&0\le u\le x,\\[2pt]2(q^{-1}+q-2)e^{-2u},&u\ge x.\end{cases}$$

**Comment 5: the finite series can be solved too.** Two origins in a span $y$ have separation $u$ with weight $y-u$, counted twice for the two orders:

$$\mathrm{Var}\,\hat I=\frac2{y^2}\int_0^y(y-u)g(u)\,du=\frac{v(x)}{y}-\frac{2b(x)}{y^2}+\frac{(q^{-1}+q-2)e^{-2y}}{y^2},$$

$$v(x)=4x-3+(3+2x)e^{-2x},$$

$$b(x)=2x-\tfrac{11}4+(1+x)e^{-x}+\Big(\tfrac74+\tfrac{3x}2+\tfrac{x^2}2\Big)e^{-2x}.$$

For $N$ series divide by $N$; the square root is the relative standard deviation $\epsilon$.

The general statement is recovered term by term. Here $D(w)=(1+w)e^{-w}$ for $w\ge0$, so $m=3$ in units of $\tau$, which is the constant in $v$. As $x$ grows, $2b/v\to1$, so the finite length lowers the variance by a fraction that tends to $\tau/t_{tot}$.

In this model $\epsilon<\epsilon_{gen}$ for every $x>0$. First, $(3+2x)e^{-2x}$ starts at 3 and decreases, so $v<4x$. Second, all four covariances are positive, so $g>0$, and replacing the weight $y-u$ by $y$ and extending the integral to infinity can only raise the variance to $v/y$.

**Comment 6: numbers for a nanosecond tail.** Consider a model graphene sheet with an assumed single correlation time $\tau=$ 1 ns, sampled by $N=$ 20 series with $t_{tot}=$ 100 ns each.

| $t_c$ (ns) | size of bias (%) | $\epsilon$, solved model (%) | $\epsilon_{gen}$ (%) |
|---|---|---|---|
| 2 | 13.5 | 5.05 | 6.32 |
| 5 | 0.674 | 9.18 | 10.0 |
| 10 | 0.00454 | 13.5 | 14.1 |

The ratio $\epsilon_{gen}/\epsilon$ falls from 1.25 at the shortest cutoff to 1.04 at the longest. In this model $m=3\tau$, so dropping $m$ from the factor $4t_c-m$ of Comment 2, as $\epsilon_{gen}$ does under the condition $t_c\gg|m|$, requires $4t_c\gg3\tau$.

**Comment 7: the two errors fix a best cutoff.** With the long-series variance $v/y$ and $n=N t_{tot}/\tau$, the relative mean-square error is

$$E(x)=e^{-2x}+\frac{v(x)}n .$$

Since $v'(x)=4-4(1+x)e^{-2x}$, setting $E'(x)=0$ gives

$$e^{2x}=1+x+\frac n2 .$$

The left side minus the right side is negative at $x=0$ and increases with $x$. There is one root, and it is the minimum. For the model sheet it lies at $t_c=$ 3.46 ns, with a root-mean-square error of 8.01 %.

**Comment 8: the exponential bias belongs to the exponential tail.** For general $C$ the relative bias is

$$-\frac1I\int_{t_c}^{\infty}C(t)\,dt .$$

If $C$ is a sum of exponentials with positive weights, and mode $i$ contributes the share $p_i$ of $I$, this becomes $-\sum_ip_ie^{-t_c/\tau_i}$. At large $t_c$ the slowest mode sets the decay, and its share sets the prefactor. The variance law of Comment 2 needs no such form: it uses Gaussian statistics, long series, and the stated integrability of $C$.